# Accelerated Metropolis moves in spherical polar coordinates about the nearest nucleus: a program that tests the result

```python
# Accelerated Metropolis moves in spherical polar coordinates about the nearest nucleus.
# r: distance to nucleus, u = ln r, window r_f in [r_i/Delta, r_i*Delta], delta = ln Delta,
# cone cos(angle) >= c, kappa = Z/a0, sigma: Cartesian Gaussian step per component.
# Under test: T = p(r_f|r_i)/(r_f^2 2pi(1-c)); log-uniform acceptance, for one nucleus and a cone symmetric in r_i and r_f, min(1, r_f^3 rho_f/(r_i^3 rho_i));
# weighted move (radial density r^(1/2)|Psi|) has ln(ratio) = O(delta^3); for 1s and observable r
# tau ~ 4/(kappa sigma)^2 (Cartesian), 4/delta^2 (polar, kappa-free); two shells: (ratio)^(6/5).
# tau = 1 + 2 sum_t c_t in single-electron moves. Internal length unit a0; output in pm.
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.special import expit, gammainc, gammaincinv
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
PM = pc['Bohr radius'][0]*1e12
AJ = pc['Hartree energy'][0]*1e18
rng = np.random.default_rng(7)
norm = lambda v: np.sqrt((v*v).sum(-1))
print(f"a0 = {PM:.4f} pm")

us, mu, ph = sp.symbols('u mu phi', real=True)
X = sp.exp(us)*sp.Matrix([sp.sqrt(1-mu**2)*sp.cos(ph), sp.sqrt(1-mu**2)*sp.sin(ph), mu])
det = sp.simplify(X.jacobian([us, mu, ph]).det())
assert sp.simplify(det**2-sp.exp(6*us)) == 0
print("det d(x,y,z)/d(u,mu,phi) =", det)

def rotate(d, rf, c):
    n = d/norm(d)[:, None]
    v = rng.normal(size=d.shape); v -= (v*n).sum(1)[:, None]*n; v /= norm(v)[:, None]
    m = c+(1-c)*rng.random(len(d))
    return rf[:, None]*(m[:, None]*n+np.sqrt(np.maximum(1-m*m, 0))[:, None]*v)

def directions(r):
    v = rng.normal(size=r.shape+(3,)); return v*(r/norm(v))[..., None]

# proposal density: sampled counts in Cartesian boxes against quadrature of T
ri, Dl, c, ns = 1.25, 2.0, np.cos(np.pi/6), 300000
axis = np.array([0.6, 0.0, 0.8]); gx, gw = np.polynomial.legendre.leggauss(6)
P3 = np.stack(np.meshgrid(gx, gx, gx, indexing='ij'), -1); W3 = np.einsum('i,j,k->ijk', gw, gw, gw)
print(f"box test: r_i = {ri*PM:.2f} pm, Delta = {Dl}, cone 30 deg; P(box) sampled/quadrature")
for al in (3.0, 2.0, 1.5):
    U, e = rng.random(ns), 3-al
    rf = ri*Dl**(2*U-1) if e == 0 else ri*(Dl**-e+U*(Dl**e-Dl**-e))**(1/e)
    pts = rotate(np.tile(ri*axis, (ns, 1)), rf, c)
    pref = 1/(2*np.log(Dl)) if e == 0 else e/(ri**e*(Dl**e-Dl**-e))
    out = []
    for cen, hs in ((0.7*ri, 0.08*ri), (1.6*ri, 0.2*ri)):
        pq = hs**3*(W3*pref*norm(cen*axis+hs*P3)**-al).sum()/(2*np.pi*(1-c))
        pm_ = (np.abs(pts-cen*axis) < hs).all(1).mean()
        assert abs(pm_-pq) < 5*np.sqrt(pq/ns)
        out.append(f"{pm_:.4f}/{pq:.4f}")
    print(f"  alpha = {al}: inner {out[0]}, outer {out[1]}")

def gauss_pair(a, b, s):
    return np.exp(-(a-b)**2/(2*s*s))*(-np.expm1(-2*a*b/s**2))/(s*np.sqrt(2*np.pi))
for a, b, s in ((0.3, 0.9, 0.5), (2.0, 1.7, 0.4)):
    ref = 2*np.pi*b*b*quad(lambda m: np.exp(-(a*a+b*b-2*a*b*m)/(2*s*s)), -1, 1, epsabs=0)[0]/(2*np.pi*s*s)**1.5
    assert abs(b/a*gauss_pair(a, b, s)/ref-1) < 1e-7

# near-unit acceptance of the weighted move, 1s with kappa = 1/a0
sfun = lambda u: np.exp(1.5*u-np.exp(u)); curv = lambda u: (1.5-np.exp(u))**2-np.exp(u)
dl, uf = 0.05, 0.04
Iw = lambda u: quad(sfun, u-dl, u+dl, epsabs=0, epsrel=1e-13)[0]
lr, lf = np.log(sfun(uf)*Iw(0)/(sfun(0)*Iw(uf))), dl**2/6*(curv(0)-curv(uf))
assert abs(lr/lf-1) < 0.01
print(f"weighted ln ratio (r_i=a0, delta={dl}, du={uf}): quad {lr:.4e}, formula {lf:.4e}")

def grid(b, rmin, rmax, n):
    x = np.linspace(np.log(np.expm1(rmin/b)), np.log(np.expm1(rmax/b)), n); h = x[1]-x[0]
    r = b*np.logaddexp(0, x)
    return r, h*b*expit(x)/r, np.log(b*np.logaddexp(0, np.append(x-h/2, x[-1]+h/2)))

def flux(kind, par, p, g):
    # symmetric flux W[j,i,k] of accepted moves i->k; p[j,i] is the density in u, j the spectator
    r, wt, ue = g
    if kind == 'cart':
        S, q = np.outer(r*r, r*r)*gauss_pair(r[:, None], r[None], par), p/r**3
    else:
        d = np.log(par); H = lambda t: np.where(abs(t) < d, t*t/2, d*abs(t)-d*d/2)
        a, b = ue[:-1], ue[1:]; so = np.subtract.outer
        S = np.clip((H(so(b, a))-H(so(a, a))-H(so(b, b))+H(so(a, b)))/np.outer(b-a, b-a), 0, 1)
        S = (S+S.T)/2
        if kind == 'log': S, q = S/(2*d), p
        else: s = np.sqrt(p); q = s/((s*wt)@S)
    W = np.minimum(q[:, :, None], q[:, None, :]); W *= S*np.outer(wt, wt)
    if kind == 'wt': W *= s[:, :, None]; W *= s[:, None, :]
    return W

def tau_1s(kind, par, g, kap=1.0, c1=None):
    r, wt, _ = g; p = r**3*np.exp(-2*kap*r); p /= p@wt
    W = flux(kind, par, p[None], g)[0]; s = np.sqrt(p*wt); ss = np.outer(s, s)
    if c1 is None: A, b = (np.diag(W.sum(1))-W)/ss+ss, s*(r-(s*s)@r)
    else: A, b = (np.diag(W.sum(1))-c1*W)/ss, s*r
    return 2*b@np.linalg.solve(A, b)/(b@b)-1, W.sum()

gc, gl = grid(0.3, 0.003, 10, 500), grid(100, 0.02, 10, 600)
for name, t, e, k1 in (("Cartesian kappa*sigma", tau_1s('cart', 0.05, gc)[0], 0.05, 2*np.sqrt(2/np.pi)),
                       ("log-uniform delta", tau_1s('log', np.exp(0.12), gl)[0], 0.12, 81/8*np.exp(-3)),
                       ("weighted delta", tau_1s('wt', np.exp(0.12), gl)[0], 0.12, 0.0)):
    f = 4/e**2*(1+k1*e)
    assert abs((t+1)/f-1) < 0.02      # neglected second-order terms and cell smoothing
    print(f"1s tau_r, {name} = {e}: grid {t:.1f}, formula {f:.1f} moves (coef {k1:.3f})")
xs = np.geomspace(0.025, 40, 20); ts = np.array([tau_1s('cart', x, gc)[0] for x in xs])
slope = np.log(ts[-1]/ts[-2])/np.log(xs[-1]/xs[-2]); assert abs(slope-3) < 0.04
print(f"1s Cartesian large step: exponent {slope:.3f}, C = tau/(kappa sigma)^3 = {ts[-1]/xs[-1]**3:.3f}")
cs = CubicSpline(np.log(xs), np.log(ts)); fine = np.linspace(np.log(0.2), np.log(5), 400)
best_c = np.exp(cs(fine).min())
print(f"1s best Cartesian: kappa*sigma = {np.exp(fine[cs(fine).argmin()]):.2f}, tau_r = {best_c:.2f} moves")
mm = []
for R in (100, 300):
    lx = brentq(lambda y: float(cs(y)-cs(y-np.log(R))), np.log(0.0251*R), np.log(39.9))
    mm.append(float(np.exp(cs(lx))))
    print(f"two shells, kappa ratio {R}: kappa_c*sigma = {np.exp(lx):.2f}, tau = {mm[-1]:.0f} moves")
ex = np.log(mm[1]/mm[0])/np.log(3); assert abs(ex-1.2) < 0.1
print(f"minimax exponent at these ratios = {ex:.3f}")
t1, t6 = tau_1s('log', 3, gc, 1.0)[0], tau_1s('log', 3, gc, 6.0)[0]
assert abs(t1/t6-1) < 0.01
print(f"log-uniform Delta=3 on one fixed grid: tau_r(Z=1) = {t1:.3f}, tau_r(Z=6) = {t6:.3f} moves")
for D in (2, 3, 5, 8):
    a, b = tau_1s('log', D, gl), tau_1s('wt', D, gl)
    assert b[1] > a[1] and b[0] < a[0]
    print(f"1s Delta={D}: log acc {a[1]:.3f} tau_r {a[0]:.2f}; weighted acc {b[1]:.3f} tau_r {b[0]:.2f}")

def run(step, obs, M):
    half, sq, acc = [0, 0], 0, 0
    for t in range(M):
        acc += step().mean(); o = obs(); half[2*t//M] = half[2*t//M]+o; sq = sq+o*o
    a, b = half[0]*2/M, half[1]*2/M; w = (a+b)/2; mean = w.mean(0); n = np.sqrt(len(w))
    a, b = a-mean, b-mean     # V(m) = m*(variance of an m-step walker mean); 2V(M)-V(M/2) removes its 1/M bias
    est = M*((a*a+b*b)/4+a*b)/(sq.mean(0)/M-mean**2)
    return mean, w.std(0)/n, est.mean(0), est.std(0)/n, acc/M

def h_step(pos, kind, D, jac=3):
    r, U = norm(pos), rng.random(len(pos))
    if kind == 'log':
        rf = r*D**(2*U-1); ratio = (rf/r)**jac*np.exp(-2*(rf-r))
    else:
        lo, hi = gammainc(1.5, r/D), gammainc(1.5, r*D); rf = gammaincinv(1.5, lo+U*(hi-lo))
        ratio = (rf/r)**1.5*np.exp(r-rf)*(hi-lo)/(gammainc(1.5, rf*D)-gammainc(1.5, rf/D))
    ok = rng.random(len(pos)) < ratio
    pos[ok] = rotate(pos, rf, 0.0)[ok]; return ok
for kind, nw in (('log', 3000), ('wt', 1500)):
    pos = directions(rng.gamma(3, 0.5, nw))
    m, em, t, et, acc = run(lambda: h_step(pos, kind, 3), lambda: np.c_[norm(pos), pos[:, 2]], 240)
    (tr, ag), tz = tau_1s(kind, 3, gl), tau_1s(kind, 3, gl, c1=0.5)[0]
    assert abs(m[0]-1.5) < 5*em[0] and abs(acc-ag) < 0.01
    assert abs(t[0]-tr) < 4.5*et[0]+0.02*tr and abs(t[1]-tz) < 4.5*et[1]+0.02*tz
    print(f"H 1s walkers {kind}, Delta=3, cone 90 deg: <r> = {m[0]*PM:.2f}({em[0]*PM:.2f}) pm, exact {1.5*PM:.2f} pm")
    print(f"  tau_r {t[0]:.2f}({et[0]:.2f}) grid {tr:.2f}; tau_z {t[1]:.2f}({et[1]:.2f}) grid {tz:.2f}")
pos = directions(rng.gamma(3, 0.5, 6000)); lnr = {}
for t in range(1, 401):
    h_step(pos, 'log', np.e, jac=0)
    if t in (100, 400): lnr[t] = np.log(norm(pos)).mean()
drop = np.sqrt(2/(3*np.pi))*(np.sqrt(400)-np.sqrt(100))
assert abs((lnr[100]-lnr[400])/drop-1) < 0.1
print(f"no Jacobian, delta=1: <ln(r/a0)> = {lnr[100]:.2f} (t=100), {lnr[400]:.2f} (t=400); predicted drop {drop:.2f}")

# two centres: psi = exp(-r_A/a0) + 2 exp(-2 r_B/a0), separation 2 a0, cone depends on mean radius
Rn = 2.0; nuc = np.array([[0, 0, 0], [0, 0, Rn]]); psi = lambda a, b: np.exp(-a)+2*np.exp(-2*b)
cone = lambda a, b: -1/(1+((a+b)/2)**2)
x1, w1 = np.polynomial.legendre.leggauss(120); x1, w1 = (x1+1)/2, w1/2
mus = np.r_[-x1, x1]; top = np.minimum(25, Rn/(2*np.maximum(mus, 1e-9)))[:, None]
rr = top*x1; ro = np.sqrt(rr**2+Rn**2-2*rr*Rn*mus[:, None]); wq = np.r_[w1, w1][:, None]*top*w1*rr**2
wa, wb = wq*psi(rr, ro)**2, wq*psi(ro, rr)**2
ref2 = np.array([wa.sum(), ((wa+wb)*rr).sum(), ((wa+wb)*rr**2).sum()])/(wa+wb).sum()
def two_step(pos, exact):
    D = 3.0; ni = nuc[(pos[:, 2] > Rn/2)*1]; d = pos-ni; r = norm(d)
    rf = r*D**(2*rng.random(len(r))-1); cf = cone(r, rf); new = ni+rotate(d, rf, cf)
    if exact:
        nf = nuc[(new[:, 2] > Rn/2)*1]; a, b = pos-nf, new-nf; ra, rb = norm(a), norm(b); cr = cone(ra, rb)
        inside = (abs(np.log(ra/rb)) <= np.log(D)+1e-12) & ((a*b).sum(1)/(ra*rb) >= cr-1e-12)
        tt = inside*rf**3*(1-cf)/(ra**3*(1-cr))
    else: tt = (rf/r)**3
    ok = rng.random(len(r)) < tt*(psi(norm(new), norm(new-nuc[1]))/psi(norm(pos), norm(pos-nuc[1])))**2
    pos[ok] = new[ok]; return ok
def two_obs(pos):
    d = np.minimum(norm(pos), norm(pos-nuc[1])); return np.c_[pos[:, 2] < Rn/2, d, d*d]
print(f"two centres {Rn*PM:.2f} pm apart, Delta=3; d = distance to nearest nucleus")
print(f"  quadrature: P_A {ref2[0]:.4f}, <d> {ref2[1]*PM:.2f} pm, <d^2> {ref2[2]*PM**2:.0f} pm^2")
for exact in (True, False):
    pos = nuc[rng.integers(2, size=4000)]+directions(rng.gamma(3, 0.4, 4000))
    for _ in range(150): two_step(pos, exact)
    m, em = run(lambda: two_step(pos, exact), lambda: two_obs(pos), 400)[:2]
    z = abs((m-ref2)/em).max()
    assert (z < 4.5) if exact else (z > 5)
    print(f"  {'correct' if exact else 'naive'}: P_A {m[0]:.4f}, <d> {m[1]*PM:.2f} pm, <d^2> {m[2]*PM**2:.0f} pm^2, max {z:.1f} sigma")

# Be, restricted Hartree-Fock, even-tempered s basis
mol = gto.M(atom='Be 0 0 0', basis={'Be': [[0, [0.015*2.2**k, 1.0]] for k in range(20)]}, verbose=0)
mf = scf.RHF(mol); E = mf.kernel(); assert mf.converged
C = mf.mo_coeff[:, :2]; ev = lambda M: np.einsum('pi,pq,qi->i', C, M, C)
Tk = 2*ev(mol.intor('int1e_kin')).sum(); r2, rinv = ev(mol.intor('int1e_r2')), -ev(mol.intor('int1e_nuc'))/4
assert abs((Tk-E)/Tk-2) < 5e-4
print(f"Be RHF: E = {E*AJ:.4f} aJ, -V/T = {(Tk-E)/Tk:.5f}")
print(f"  <r^2> 1s {r2[0]*PM**2:.1f}, 2s {r2[1]*PM**2:.0f}, sum {r2.sum()*PM**2:.0f} pm^2; sum <1/r> {rinv.sum()/PM:.5f} 1/pm")
orb_exact = lambda r: mol.eval_gto('GTOval', np.c_[0*r, 0*r, r])@C
def pair(g):
    o = orb_exact(g[0]); d = np.outer(o[:, 0], o[:, 1]); d = d-d.T
    return (4*np.pi)**2/2*d*d*np.outer(g[0]**3, g[0]**3)
gf = grid(1.5, 1e-4, 25, 500); pif = pair(gf)*np.outer(gf[1], gf[1])
assert abs(pif.sum()-1) < 1e-4
assert abs(2*pif.sum(0)@gf[0]**2/r2.sum()-1) < 1e-4 and abs(2*pif.sum(0)@(1/gf[0])/rinv.sum()-1) < 1e-4
inout = lambda r: np.stack([np.minimum.outer(r, r), np.maximum.outer(r, r)], -1)
mio = np.einsum('ij,ijm->m', pif, inout(gf[0]))
print(f"  <r_<> = {mio[0]*PM:.2f} pm, <r_>> = {mio[1]*PM:.1f} pm")

def tau_be(kind, par, n=120):
    g = grid(1.5, 0.01, 12, n); r, wt, _ = g; p = pair(g); p /= wt@p@wt; pi = p*np.outer(wt, wt)
    W = flux(kind, par, p*wt[:, None], g); acc = W.sum(); i = np.arange(n); W[:, i, i] = 0
    D = W.sum(2); dg = (D+D.T)/2; pre = np.where(dg > 0, 1/np.where(dg > 0, dg, 1), 0)[..., None]
    F = inout(r); F = F-np.einsum('ij,ijm->m', pi, F); b = pi[..., None]*F
    x, res = 0*b, b.copy(); z = pre*res; d = z.copy(); rz = (res*z).sum((0, 1)); rz0 = rz.copy()
    for it in range(3000):
        y = D[..., None]*d-W@d; y = (y+y.transpose(1, 0, 2))/2
        al = rz/(d*y).sum((0, 1)); x += al*d; res -= al*y; z = pre*res
        new = (res*z).sum((0, 1)); d = z+new/rz*d; rz = new
        if (rz < 1e-10*rz0).all(): break
    assert it < 2999
    return acc, 2*(b*x).sum((0, 1))/(b*F).sum((0, 1))-1
tab, best = {}, {}
for kind, vals in (('cart', (15, 25, 40, 60, 90)), ('log', (2, 3, 5, 8)), ('wt', (2, 3, 5, 8))):
    for v in vals:
        tab[kind, v] = a, t = tau_be(kind, v/PM if kind == 'cart' else v)
        lab = f"sigma = {v} pm" if kind == 'cart' else f"Delta = {v}"
        print(f"Be {kind} {lab}: acc {a:.3f}, tau(r_<) {t[0]:.1f}, tau(r_>) {t[1]:.1f} moves")
    best[kind] = min(vals, key=lambda v: tab[kind, v][1].max())
assert abs(tau_be('log', 3, 170)[1]/tab['log', 3][1]-1).max() < 0.02
worst = {k: tab[k, v][1].max() for k, v in best.items()}
assert tab['cart', 15][1][1] > 3*tab['cart', 15][1][0] and tab['cart', 90][1][0] > tab['cart', 90][1][1]
assert worst['cart'] > 2*worst['log'] and worst['wt'] < worst['log']
tb = tab['log', best['log']][1]; assert tb.max()/tb.min() < 2.5
print(f"best worst-case tau among the steps listed: cart {worst['cart']:.1f} ({best['cart']} pm), log {worst['log']:.1f} (Delta {best['log']}), wt {worst['wt']:.1f} (Delta {best['wt']})")
print(f"gain over Cartesian at these steps: log {worst['cart']/worst['log']:.2f}, weighted {worst['cart']/worst['wt']:.2f}")

ut = np.linspace(np.log(1e-6), np.log(40), 20000); table = orb_exact(np.exp(ut))
def orb(r):
    t = np.clip((np.log(r)-ut[0])/(ut[1]-ut[0]), 0, len(ut)-1.000001); i = t.astype(int); f = (t-i)[:, None]
    return table[i]*(1-f)+table[i+1]*f
nw = 3000; ar = np.arange(nw)
for kind, v in (('cart', 40), ('log', 3)):
    ij = np.stack(np.unravel_index(rng.choice(pif.size, nw, p=pif.ravel()/pif.sum()), pif.shape), 1)
    rad = gf[0][ij]*np.exp((rng.random(ij.shape)-0.5)*gf[1][ij]); pos = directions(rad)
    ov = orb(rad.ravel()).reshape(nw, 2, 2)
    def step():
        k = rng.integers(2, size=nw); d, r = pos[ar, k], rad[ar, k]
        if kind == 'cart': new = d+v/PM*rng.normal(size=d.shape); rf = norm(new); jac = 1
        else: rf = r*float(v)**(2*rng.random(nw)-1); new = rotate(d, rf, 0.0); jac = (rf/r)**3
        of, oi, oo = orb(rf), ov[ar, k], ov[ar, 1-k]
        ok = rng.random(nw)*(oi[:, 0]*oo[:, 1]-oi[:, 1]*oo[:, 0])**2 < jac*(of[:, 0]*oo[:, 1]-of[:, 1]*oo[:, 0])**2
        a, b = ar[ok], k[ok]; pos[a, b], rad[a, b], ov[a, b] = new[ok], rf[ok], of[ok]
        return ok
    m, em, t, et, acc = run(step, lambda: np.c_[rad.min(1), rad.max(1), (rad**2).sum(1), (1/rad).sum(1)], 800)
    a, tg = tab[kind, v]
    assert (abs(m-np.r_[mio, r2.sum(), rinv.sum()]) < 5*em).all() and abs(acc-a) < 0.015
    assert (abs(t[:2]-tg) < 4.5*et[:2]+0.03*tg).all()
    print(f"Be walkers {kind} {v}: acc {acc:.3f}, tau(r_<) {t[0]:.1f}({et[0]:.1f}), tau(r_>) {t[1]:.1f}({et[1]:.1f}) moves")
    print(f"  sum r^2 {m[2]*PM**2:.0f}({em[2]*PM**2:.0f}) pm^2, sum 1/r {m[3]/PM:.5f}({em[3]/PM:.5f}) 1/pm")
print("finished without a failed check")
```

It prints:

```
a0 = 52.9177 pm
det d(x,y,z)/d(u,mu,phi) = -exp(3*u)
box test: r_i = 66.15 pm, Delta = 2.0, cone 30 deg; P(box) sampled/quadrature
  alpha = 3.0: inner 0.0104/0.0104, outer 0.0132/0.0136
  alpha = 2.0: inner 0.0066/0.0066, outer 0.0202/0.0199
  alpha = 1.5: inner 0.0051/0.0050, outer 0.0226/0.0228
weighted ln ratio (r_i=a0, delta=0.05, du=0.04): quad 3.3302e-05, formula 3.3315e-05
1s tau_r, Cartesian kappa*sigma = 0.05: grid 1731.6, formula 1727.7 moves (coef 1.596)
1s tau_r, log-uniform delta = 0.12: grid 294.2, formula 294.6 moves (coef 0.504)
1s tau_r, weighted delta = 0.12: grid 276.2, formula 277.8 moves (coef 0.000)
1s Cartesian large step: exponent 2.994, C = tau/(kappa sigma)^3 = 1.988
1s best Cartesian: kappa*sigma = 1.10, tau_r = 19.67 moves
two shells, kappa ratio 100: kappa_c*sigma = 7.35, tau = 832 moves
two shells, kappa ratio 300: kappa_c*sigma = 11.35, tau = 2968 moves
minimax exponent at these ratios = 1.158
log-uniform Delta=3 on one fixed grid: tau_r(Z=1) = 6.328, tau_r(Z=6) = 6.324 moves
1s Delta=2: log acc 0.774 tau_r 12.24; weighted acc 0.976 tau_r 8.17
1s Delta=3: log acc 0.656 tau_r 6.33; weighted acc 0.930 tau_r 3.39
1s Delta=5: log acc 0.531 tau_r 4.21; weighted acc 0.865 tau_r 1.87
1s Delta=8: log acc 0.441 tau_r 3.68; weighted acc 0.821 tau_r 1.46
H 1s walkers log, Delta=3, cone 90 deg: <r> = 79.37(0.13) pm, exact 79.38 pm
  tau_r 5.98(0.25) grid 6.33; tau_z 4.57(0.18) grid 4.85
H 1s walkers wt, Delta=3, cone 90 deg: <r> = 79.41(0.14) pm, exact 79.38 pm
  tau_r 3.04(0.18) grid 3.39; tau_z 2.81(0.16) grid 2.95
no Jacobian, delta=1: <ln(r/a0)> = -5.31 (t=100), -10.14 (t=400); predicted drop 4.61
two centres 105.84 pm apart, Delta=3; d = distance to nearest nucleus
  quadrature: P_A 0.5148, <d> 61.75 pm, <d^2> 5297 pm^2
  correct: P_A 0.5176, <d> 61.76 pm, <d^2> 5294 pm^2, max 1.3 sigma
  naive: P_A 0.5013, <d> 63.13 pm, <d^2> 5588 pm^2, max 18.3 sigma
Be RHF: E = -63.5346 aJ, -V/T = 2.00000
  <r^2> 1s 652.3, 2s 23597, sum 24249 pm^2; sum <1/r> 0.07945 1/pm
  <r_<> = 21.39 pm, <r_>> = 140.8 pm
Be cart sigma = 15 pm: acc 0.630, tau(r_<) 41.6, tau(r_>) 235.8 moves
Be cart sigma = 25 pm: acc 0.504, tau(r_<) 54.8, tau(r_>) 103.3 moves
Be cart sigma = 40 pm: acc 0.395, tau(r_<) 124.3, tau(r_>) 54.1 moves
Be cart sigma = 60 pm: acc 0.308, tau(r_<) 314.8, tau(r_>) 35.6 moves
Be cart sigma = 90 pm: acc 0.220, tau(r_<) 854.1, tau(r_>) 29.2 moves
Be log Delta = 2: acc 0.740, tau(r_<) 25.8, tau(r_>) 16.3 moves
Be log Delta = 3: acc 0.612, tau(r_<) 13.5, tau(r_>) 9.8 moves
Be log Delta = 5: acc 0.485, tau(r_<) 8.9, tau(r_>) 8.1 moves
Be log Delta = 8: acc 0.399, tau(r_<) 7.6, tau(r_>) 8.8 moves
Be wt Delta = 2: acc 0.966, tau(r_<) 17.7, tau(r_>) 9.8 moves
Be wt Delta = 3: acc 0.908, tau(r_<) 7.9, tau(r_>) 5.0 moves
Be wt Delta = 5: acc 0.842, tau(r_<) 4.7, tau(r_>) 3.7 moves
Be wt Delta = 8: acc 0.809, tau(r_<) 3.6, tau(r_>) 3.5 moves
best worst-case tau among the steps listed: cart 103.3 (25 pm), log 8.8 (Delta 8), wt 3.6 (Delta 8)
gain over Cartesian at these steps: log 11.75, weighted 28.34
Be walkers cart 40: acc 0.395, tau(r_<) 117.8(4.6), tau(r_>) 57.2(2.7) moves
  sum r^2 24296(117) pm^2, sum 1/r 0.08134(0.00158) 1/pm
Be walkers log 3: acc 0.611, tau(r_<) 13.1(0.5), tau(r_>) 10.3(0.4) moves
  sum r^2 24254(46) pm^2, sum 1/r 0.07919(0.00020) 1/pm
finished without a failed check
```
